\section*{Counting nodes in a CoSi-type model}

\subsection*{Problem}

Call a cubic crystal CoSi-type if it has time-reversal symmetry $T$ and nodes of charge magnitude 4 at $\Gamma=(0,0,0)$ and $R=(\pi/a)(1,1,1)$. Consider the spinless model $H=\mathbf d\cdot\boldsymbol\sigma$, with Pauli matrices $\boldsymbol\sigma$, $(x,y,z)=a\mathbf k$ and
\begin{equation}
\begin{aligned}
d_1&=t(\cos x+\cos y-2\cos z),\\
d_2&=t\sin x\sin y\sin z,\\
d_3&=\sqrt3\,t(\cos x-\cos y)-\Delta .
\end{aligned}
\end{equation}
The assumed model parameters are the lattice constant $a=4.5$~\AA, hopping $t=200$~meV and anisotropy $\Delta=30$~meV. Since $H(-\mathbf k)=H(\mathbf k)^*$, $T$ acts as complex conjugation.

(a) For a smooth periodic Bloch matrix with isolated nodes between bands $n$ and $n+1$, derive the sum rule for their charges. Bound the number of charged nodes under $T$ or inversion $P$ when none lies at a time-reversal-invariant momentum (TRIM, $\mathbf k\equiv-\mathbf k$).

(b) Find the model's nodes and charges.

(c) Show that the model is CoSi-type at $\Delta=0$.

\subsection*{Solution}

\paragraph{(a)} Let $u_m$ be a locally smooth orthonormal basis of the lowest $n$ bands. The charge (chirality) of node $j$ is the Berry flux through a small, outward-oriented sphere $S_j$:
\begin{equation}
\chi_j=\frac1{2\pi}\oint_{S_j}\boldsymbol\Omega\cdot d\mathbf S,\qquad
\boldsymbol\Omega=\nabla_{\mathbf k}\times\sum_{m\le n}i\langle u_m|\nabla_{\mathbf k}u_m\rangle .
\end{equation}
Away from nodes, $\boldsymbol\Omega$ is smooth, gauge independent, periodic and, being locally a curl, divergence-free. The Brillouin zone is a torus, so the region $V$ outside the spheres has no other boundary. Gauss's theorem gives the Nielsen--Ninomiya theorem:
\begin{equation}\label{eq:sum}
\sum_j\chi_j=-\frac1{2\pi}\int_V\nabla_{\mathbf k}\cdot\boldsymbol\Omega\,d^3k=0 .
\end{equation}

Antiunitary $T$ imposes $\boldsymbol\Omega(-\mathbf k)=-\boldsymbol\Omega(\mathbf k)$; unitary $P$ imposes $\boldsymbol\Omega(-\mathbf k)=\boldsymbol\Omega(\mathbf k)$. Outward normals at corresponding points of the spheres around $\pm\mathbf k$ are opposite, so
\begin{equation}
T:\ \chi(-\mathbf k)=\chi(\mathbf k),\qquad P:\ \chi(-\mathbf k)=-\chi(\mathbf k).
\end{equation}
Suppose charged nodes exist, none at a TRIM. Under $T$ they form equal-charge pairs, and \eqref{eq:sum} demands another pair of opposite sign: at least 4 nodes. In a $P$-symmetric magnet ($T$ broken) each pair is already neutral: at least 2 nodes.

\paragraph{(b)} The energies are $\pm|\mathbf d|$. With $\theta,\varphi$ the polar angles of $\mathbf d$, the lower state is $u=(e^{-i\varphi}\sin\frac\theta2,\,-\cos\frac\theta2)$. Its connection $\sin^2\frac\theta2\,d\varphi$ has curvature $\frac12\sin\theta\,d\theta\wedge d\varphi$, half the solid-angle element. Hence $\chi$ is the degree of the map $\mathbf d/|\mathbf d|$, which for a linear node is the sign of
\begin{equation}
\begin{aligned}
J=\det\frac{\partial\mathbf d}{\partial\mathbf k}=2\sqrt3\,(ta)^3\big(&\cos x\sin^2y\sin^2z+\sin^2x\cos y\sin^2z\\
&+\sin^2x\sin^2y\cos z\big).
\end{aligned}
\end{equation}

Setting $d_1=d_3=0$ gives $\cos x-\cos z=\cos z-\cos y=\delta/2$, where
\begin{equation}
\delta=\frac{\Delta}{\sqrt3\,t}=\frac{30\ \mathrm{meV}}{\sqrt3\times 200\ \mathrm{meV}}=0.0866.
\end{equation}
Since $\cos x>\cos z>\cos y$, the condition $d_2=0$ requires $\cos x=1$ or $\cos y=-1$. This yields two quartets, with independent signs:
\begin{equation}
\mathbf k=\Gamma+(0,\pm p,\pm q),\qquad \mathbf k=R+(\pm p,0,\pm q),
\end{equation}
\begin{equation}
\begin{aligned}
p&=\frac{\arccos(1-\delta)}{a}=0.0932\ \text{\AA}^{-1},\\
q&=\frac{\arccos(1-\delta/2)}{a}=0.0656\ \text{\AA}^{-1}.
\end{aligned}
\end{equation}
At these nodes
\begin{equation}
J=\pm2\sqrt3\,(ta)^3\sin^2(pa)\sin^2(qa)=\pm 0.0355\ \mathrm{eV}^3\,\text{\AA}^3,
\end{equation}
positive near $\Gamma$ and negative near $R$. Four nodes have $\chi=+1$ and four have $\chi=-1$, satisfying \eqref{eq:sum} and the bound for $T$.

\paragraph{(c)} At $\Delta=0$ the three cosines are equal at a node, and $d_2=0$ leaves $\Gamma$ and $R$. Surround each with a sphere of radius $1/a=0.222\ \text{\AA}^{-1}$. Each quartet starts inside its sphere, at distance $\sqrt{p^2+q^2}=0.114\ \text{\AA}^{-1}$ from the centre, and shrinks onto the centre as $\Delta\to0$. No node crosses a sphere, so the enclosed integer charges stay constant:
\begin{equation}
\chi_\Gamma=+4,\qquad\chi_R=-4 .
\end{equation}
Both points are TRIM and hence their own $T$ partners, so the four-node bound does not apply, and two nodes satisfy \eqref{eq:sum}.